Appendix A. Coupling-constant integration for the ground-state energy

A.1 Premises and conventions

Hartree atomic units are used. A system of N fermions has the Hamiltonian

H(λ) = H₀ + λV,  0 ≤ λ ≤ Λ,  (A1)

H₀ = ∑_pq h_pq c†_p c_q,  V = ½ ∑_pqrs v_pqrs c†_p c†_q c_s c_r.

The indexes label orthonormal spin orbitals. The interaction has elements v_pqrs = ⟨pq|v|rs⟩ = v_qpsr, and ⟨pq‖rs⟩ = v_pqrs − v_pqsr. The symbol Tr is the trace over spin orbitals, so it includes the spin sum. The physical system lies at λ = Λ. If V is the full interaction, Λ = 1; the scaling of Section A.6 gives Λ = 1/Z.

The derivation rests on three premises.

(P1) The orbitals, the elements of h and v, and the number N do not depend on λ.

(P2) For 0 ≤ λ ≤ Λ the lowest N-particle level E(λ) is isolated and nondegenerate, and its normalised state Ψ(λ) is continuously differentiable in λ.

(P3) In Sections A.3 and A.4 the orbital basis is finite, of any size, so that sums over states are finite.

By P2, Ψ(0) is a single Slater determinant whose occupied orbitals are separated from the empty ones by a gap. Expectation values in Ψ(λ) are written ⟨…⟩_λ, and

W(λ) = ⟨V⟩_λ.

The interaction energy at coupling λ is therefore λW(λ).

A.2 The energy as an integral over the coupling

Differentiate E = ⟨Ψ|H|Ψ⟩, with a prime for d/dλ. By P1, H′ = V, and since HΨ = EΨ,

E′ = ⟨Ψ′|H|Ψ⟩ + ⟨Ψ|H|Ψ′⟩ + ⟨Ψ|V|Ψ⟩ = E (d/dλ)⟨Ψ|Ψ⟩ + W.

The norm is constant, so the first term on the right vanishes. This is the Hellmann–Feynman theorem,

dE/dλ = W(λ).  (A2)

By P2, W is continuous, and integration gives

E(Λ) − E(0) = ∫₀^Λ dλ W(λ).  (A3)

No expansion in λ has been made. The energy shift is Λ times the mean of W along the path, whereas the interaction energy of the physical system is Λ times its end value.

The two can be ordered. Take λ₁ < λ₂ and use each ground state as a trial state for the other Hamiltonian:

E(λ₂) ≤ E(λ₁) + (λ₂ − λ₁)W(λ₁),
E(λ₁) ≤ E(λ₂) − (λ₂ − λ₁)W(λ₂).

Together these give

W(λ₂) ≤ [E(λ₂) − E(λ₁)]/(λ₂ − λ₁) ≤ W(λ₁).  (A4)

Thus W does not increase with λ, E is concave, and ΛW(Λ) ≤ E(Λ) − E(0) ≤ ΛW(0).

Define the correlation energy as everything beyond first order in V:

E_c(λ) = E(λ) − E(0) − λW(0) = ∫₀^λ dλ₁ [W(λ₁) − W(0)] ≤ 0.  (A5)

The reference state in this convention is the determinant Ψ(0), so E_c includes the relaxation of the orbitals. It is the sum of an interaction part U_c = λ[W(λ) − W(0)] and a one-body part T_c = ⟨H₀⟩_λ − E(0). From (A2) and E = ⟨H₀⟩_λ + λW,

U_c = λ dE_c/dλ ≤ 0,  T_c = E_c − λ dE_c/dλ ≥ 0.  (A6)

The first sign follows from (A4), and the second holds because Ψ(0) minimises ⟨H₀⟩. The integral (A3) thus recovers the rise of the one-body energy from a knowledge of the interaction energy along the path.

A.3 The integrand in terms of G and Σ

The first step expresses W through the amplitudes for removing one particle. The anticommutation rules give

[c_p, H₀] = ∑_q h_pq c_q,
[c_p, V] = ½ ∑_qrs (v_pqrs − v_qprs) c†_q c_s c_r = ∑_qrs v_pqrs c†_q c_s c_r.

In the last equality v_qprs = v_pqsr was used, the labels r and s were exchanged, and c_r c_s was replaced by −c_s c_r. Multiplying from the left by c†_p and summing over p returns H₀ once and V twice, because V contains two annihilation operators:

∑_p c†_p [c_p, H] = H₀ + 2λV.  (A7)

Let |k⟩ be the eigenstates of H(λ) with N − 1 particles and energies E_k(N−1), and |l⟩ those with N + 1 particles and energies E_l(N+1). Define column vectors X_k and Y_l and the removal and addition energies by

(X_k)_p = ⟨k|c_p|Ψ⟩,  ω_k = E − E_k(N−1),
(Y_l)_p = ⟨Ψ|c_p|l⟩,  ν_l = E_l(N+1) − E.

All of them depend on λ. Inserting complete sets of states in the expectation value of c†_q c_p + c_p c†_q = δ_pq gives

∑_k X_k X†_k + ∑_l Y_l Y†_l = 1.  (A8)

Now take the expectation value of (A7) and insert the states |k⟩ after c†_p. Since ⟨k|[c_p, H]|Ψ⟩ = ω_k (X_k)_p, the left side becomes ∑_k ω_k X†_k X_k. The same insertion gives ⟨H₀⟩_λ = ∑_k X†_k h X_k. Subtraction leaves

λW(λ) = ½ ∑_k X†_k (ω_k − h) X_k.  (A9)

The second step writes this sum as a frequency integral. The time-ordered Green's function is G_pq(t) = −i⟨T c_p(t) c†_q(0)⟩_λ, with Heisenberg operators of H(λ), and its transform is G(ω) = ∫ dt e^(iωt) G(t). Inserting the same states gives G(t) = i ∑_k X_k X†_k e^(−iω_k t) for t < 0 and G(t) = −i ∑_l Y_l Y†_l e^(−iν_l t) for t > 0. With a damping factor e^(−η|t|) and η → 0⁺, the transform is the Lehmann representation

G(ω) = ∑_k X_k X†_k/(ω − ω_k − iη) + ∑_l Y_l Y†_l/(ω − ν_l + iη).  (A10)

Removal poles lie above the real axis and addition poles below it.

The proper self-energy Σ is defined by the Dyson equation, G⁻¹ = ω − h − Σ. Because h contains no mean field of V, this Σ includes the Hartree and exchange terms. Multiplication by G from the right gives ΣG = (ω − h)G − 1. In each term of (A10) write ω − h as the pole denominator plus a remainder, ω_k − h or ν_l − h. The parts in which the denominator cancels add up to the unit matrix by (A8) and remove the −1. Hence

Σ(ω)G(ω) = ∑_k (ω_k − h) X_k X†_k/(ω − ω_k − iη) + ∑_l (ν_l − h) Y_l Y†_l/(ω − ν_l + iη).  (A11)

For a function F of frequency introduce

I[F] = ∫ dω/(2πi) e^(iω0⁺) F(ω),

where the integral runs over the real axis and e^(iω0⁺) means e^(iωδ), with δ → 0⁺ taken after the integration. Every term of (A11) falls off as 1/ω, so by Jordan's lemma the contour can be closed in the upper half-plane. It then runs anticlockwise around the removal poles, and I returns the sum of their residues. The trace of the residue at ω_k is X†_k (ω_k − h) X_k. Comparison with (A9) shows that

λW(λ) = ½ I[Tr ΣG].  (A12)

Substitution in (A3) gives the result

E(Λ) − E(0) = ∫₀^Λ dλ ⟨V⟩_λ = ½ ∫₀^Λ (dλ/λ) ∫ dω/(2πi) e^(iω0⁺) Tr[Σ(ω; λ) G(ω; λ)].  (A13)

Both Σ and G are those of the interacting system at the running coupling λ. The factor ½ undoes the factor 2 in (A7), and 1/λ converts the interaction energy λW into W. There is no singularity at λ = 0, since by (A12) the integrand of the λ integral tends to W(0).

A.4 The factor 1/n in perturbation theory

An isolated nondegenerate eigenvalue of the matrix H₀ + λV is analytic near λ = 0. Within the radius of convergence write

E(λ) = ∑_(n≥0) λⁿ E⁽ⁿ⁾,  λW(λ) = ∑_(n≥1) λⁿ U⁽ⁿ⁾.

The order n counts all factors of the interaction, including the one whose expectation value is taken; U⁽ⁿ⁾ is the coefficient of λⁿ⁻¹ in W. Since ∫₀^Λ (dλ/λ) λⁿ = Λⁿ/n, equation (A3) gives

E⁽ⁿ⁾ = U⁽ⁿ⁾/n,  n ≥ 1.  (A14)

The energy of order n is 1/n of the interaction energy of order n. The remainder, E⁽ⁿ⁾ − U⁽ⁿ⁾ = (1 − n)E⁽ⁿ⁾, is the order-n part of ⟨H₀⟩_λ.

For small λ the gap keeps the removal poles apart from the addition poles, so I is an integral over a fixed closed contour on which G and Σ are analytic in λ. It may therefore be taken term by term. With G = ∑_(n≥0) λⁿ G⁽ⁿ⁾ and Σ = ∑_(m≥1) λᵐ Σ⁽ᵐ⁾,

E⁽ⁿ⁾ = (1/2n) ∑_(m=1…n) I[Tr Σ⁽ᵐ⁾G⁽ⁿ⁻ᵐ⁾],  (A15)

where 1/2n stands for 1/(2n). Every closed diagram with n interaction lines that arises from joining a self-energy to a Green's function receives this same weight.

The first two orders show how the weight works. Choose orbitals that diagonalise h, with energies ε_p; let i, j be occupied and a, b empty. Then G⁽⁰⁾ is diagonal, with elements 1/(ω − ε_i − iη) and 1/(ω − ε_a + iη). The diagram rules that follow from Wick's theorem for the determinant Ψ(0) give a first-order self-energy Σ⁽¹⁾ = σ that is independent of frequency, with σ_pq = ∑_i ⟨pi‖qi⟩. Since I[G⁽⁰⁾] is the projector on the occupied orbitals,

E⁽¹⁾ = ½ ∑_i σ_ii = ½ ∑_ij ⟨ij‖ij⟩ = W(0).

At second order define

E_S = ∑_ia |σ_ia|²/(ε_i − ε_a),
E_D = ¼ ∑_ijab |⟨ij‖ab⟩|²/(ε_i + ε_j − ε_a − ε_b).

A product of two pole factors contributes to I if the poles lie on opposite sides of the real axis; otherwise its residues in the upper half-plane are absent or cancel. From G⁽¹⁾ = G⁽⁰⁾σG⁽⁰⁾, the first-order density matrix γ = I[G⁽¹⁾] has the elements γ_ia = σ_ia/(ε_i − ε_a) and their complex conjugates γ_ai, and the others vanish. The term m = 1 of (A15) is therefore Tr σγ = 2E_S.

The same rules give Σ⁽²⁾ = A + B(ω), with

A_pq = ∑_rs ⟨pr‖qs⟩ γ_sr,

B_pq(ω) = ½ ∑_iab ⟨pi‖ab⟩⟨ab‖qi⟩/(ω + ε_i − ε_a − ε_b + iη) + ½ ∑_ija ⟨pa‖ij⟩⟨ij‖qa⟩/(ω + ε_a − ε_i − ε_j − iη).

The static part gives I[Tr AG⁽⁰⁾] = ∑_i A_ii = Tr σγ = 2E_S. The first sum in B has its poles below the axis and pairs with an occupied p = j; the residue at ω = ε_j gives 2E_D. The second sum has its poles above the axis and pairs with an empty p = b; the residue at ω = ε_i + ε_j − ε_a gives another 2E_D. The four contributions total 4(E_S + E_D), so

U⁽²⁾ = 2(E_S + E_D),  E⁽²⁾ = E_S + E_D.  (A16)

This is the Rayleigh–Schrödinger energy of second order, with E_S from single and E_D from double excitations.

A.5 The electron gas

Consider N electrons in a periodic cube with a uniform neutralising background. The density is 3/(4πr_s³), H₀ is the kinetic energy, V is the whole Coulomb energy including the background, and Λ = 1. Let N fill closed shells at λ = 0, and take P2 as a premise along the path. The argument uses Section A.2 and does not need P3.

Measure lengths in units of r_s. At fixed N the cube then has a fixed size, and

H(λ) = r_s⁻² (T* + λr_s V*),

where the scaled kinetic and Coulomb operators T* and V* contain neither λ nor r_s. The energy per electron is consequently r_s⁻² φ(λr_s), with a function φ of one variable. By (A2),

W(λ)/N = r_s⁻¹ φ′(λr_s),

the prime now denoting the derivative with respect to the argument. At λ = 1 this is the potential energy per electron of the physical gas, u(r_s) = φ′(r_s)/r_s. It follows that W(λ)/N = λu(λr_s): a weaker coupling is equivalent to a higher density.

The exchange-correlation energy per electron is e_xc = [E(1) − E(0)]/N. Equation (A3) and the substitution r = λr_s give

e_xc(r_s) = ∫₀¹ dλ λu(λr_s) = r_s⁻² ∫₀^(r_s) dr r u(r).  (A17)

Multiplying by r_s² and differentiating inverts this relation:

u = 2e_xc + r_s de_xc/dr_s.

The kinetic energy per electron in excess of its noninteracting value is t_c = T_c/N = e_xc − u, which is −d(r_s e_xc)/dr_s. Split e_xc = e_x + e_c, where the exchange energy is the first-order term e_x = W(0)/N = φ′(0)/r_s. The product r_s e_x is constant and drops out of the derivative, leaving

t_c = −d(r_s e_c)/dr_s.  (A18)

By (A6), t_c ≥ 0, so r_s e_c does not increase with r_s. A term of order n in e_c is proportional to r_s^(n−2), and (A18) multiplies it by 1 − n, in agreement with Section A.4. Equations (A17) and (A18) carry over to N → ∞ if φ converges to a differentiable function, because the derivatives of a convergent sequence of concave functions then converge as well.

A.6 Two-electron ions

For two nonrelativistic electrons bound to a fixed point nucleus of charge Z, the substitution r → r/Z turns the Hamiltonian into Z²(H₀ + V/Z), with

H₀ = −½∇₁² − 1/r₁ − ½∇₂² − 1/r₂,  V = 1/r₁₂.

This is (A1) with Λ = 1/Z and E(0) = −1. A single function E(λ) describes all the ions: H⁻ lies at λ = 1 and Li⁺ at λ = 1/3. In unscaled units the total energy and the electron repulsion are

E_ion(Z) = Z² E(1/Z),  V_ee(Z) = Z W(1/Z).

Premise P2 can be verified here. By the Hunziker–van Winter–Zhislin theorem the continuous spectrum begins at the one-electron ground level, −½. Take the normalised orbitals ξ_b = (b³/π)^(1/2) e^(−br) and the trial function ξ₁(r₁)ξ_b(r₂) + ξ_b(r₁)ξ₁(r₂). The orbital overlap is S = 8b^(3/2)/(1 + b)³. The one-body elements are −½ for ξ₁, b²/2 − b for ξ_b, and −S/2 between them.

The density ξ₁² produces the potential 1/r − (1 + 1/r)e^(−2r). Its average over ξ_b² is the direct integral

J = b(1 + 3b + b²)/(1 + b)³,

which at b = 1 gives W(0) = 5/8. The product ξ₁ξ_b is S times the density of an orbital with exponent (1 + b)/2, so the exchange integral is K = 5(1 + b)S²/16. The trial energy is

E_t(λ) = [b²/2 − b − ½ − S² + λ(J + K)]/(1 + S²).

With an assumed trial exponent b = 0.25, E_t(1) = -0.5122, which lies below −½. Since E_t increases with λ, the lowest level is isolated throughout 0 ≤ λ ≤ 1. The lowest spatial eigenfunction of a Schrödinger operator with Coulomb potentials is positive and nondegenerate, hence symmetric, and it combines with the spin singlet. Kato's perturbation theorem makes the level and its state analytic in λ. Thus P2 holds for every Z ≥ 1, including H⁻.

Equation (A3), with the substitution λ = 1/ζ, now reads

E_ion(Z) = −Z² + Z² ∫₀^(1/Z) dλ W(λ) = −Z² + Z² ∫_Z^∞ dζ V_ee(ζ)/ζ³.  (A19)

The energy of one ion is fixed by the electron repulsion at all larger nuclear charges, with the charge treated as continuous. For 1/Z inside the radius of convergence, (A14) gives

E_ion = −Z² + (5/8)Z + E⁽²⁾ + E⁽³⁾/Z + …,
V_ee = (5/8)Z + 2E⁽²⁾ + 3E⁽³⁾/Z + ….  (A20)

A.7 Numerical illustration: Li⁺ in five orbitals

As an assumed model, restrict the scaled problem to five orthonormal spatial orbitals, each with two spin states:

χ₀ = e^(−r)/√π,  χ₁ = f(r)χ₀ with f(r) = (3 − 2r)/√3,  and  xχ₀, yχ₀, zχ₀.

The basis does not depend on λ, so P1 and P3 hold. The numbers below are those of this model. By the variational principle its energy is an upper bound to that of the unrestricted two-electron Hamiltonian.

The matrix h is diagonal, because χ₀ is an eigenfunction of the one-body operator and the three p orbitals differ in symmetry from each other and from the s orbitals. For a normalised orbital Fχ₀, integration by parts gives the energy −½ + ½∫d³r χ₀²|∇F|². Hence ε₀ = −½, ε₁ = 1/6 and ε_p = 0.

The second two-electron level of H₀ is −½, and the positive operator λV cannot lower it. The lowest level is at most −1 + 5λ/8. The two stay apart for λ < 4/5, so the model satisfies P2 up to Λ = 1/3.

The ground state is a rotationally invariant singlet. There are four such states, P_α e^(−r₁−r₂)/π, with

P₁ = 1,  P₂ = [f(r₁) + f(r₂)]/√2,  P₃ = f(r₁)f(r₂),  P₄ = r₁r₂ cos θ/√3,

where θ is the angle between the two position vectors. In this basis H₀ = diag(−1, −1/3, 1/3, 0). Let R be the larger and ρ the smaller of r₁ and r₂. The multipole expansion gives the angular averages of 1/r₁₂, cos θ/r₁₂ and cos²θ/r₁₂ as 1/R, ρ/(3R²) and 1/(3R) + 2ρ²/(15R³). With these averages,

V_αβ = 32 ∫₀^∞ dR ∫₀^R dρ R²ρ² e^(−2R−2ρ) ⟨P_α P_β/r₁₂⟩_angles.

The upper triangle of this symmetric matrix is

V₁₁ = 0.62500,  V₁₂ = 0.25516,  V₁₃ = 0.12500,  V₁₄ = 0.12630,
V₂₂ = 0.62500,  V₂₃ = 0.20412,  V₂₄ = -0.05156,
V₃₃ = 0.43750,  V₃₄ = 0.05112,
V₄₄ = 0.43359.

The normalised lowest eigenvector d of H₀ + λV gives W = dᵀVd. The table lists W at the ends of the path and at the three Gauss–Legendre nodes, λ = Λ/2 and λ = (Λ/2)(1 ± √(3/5)).

λ          W(λ)
0          0.625000
0.03757    0.615613
0.16667    0.584026
0.29577    0.553998
1/3        0.545632

The values decrease, as (A4) requires. With the weights 5Λ/18, 4Λ/9 and 5Λ/18 at the three nodes, (A19) gives E_ion = -7.24662 hartree. The lowest eigenvalue at λ = 1/3, multiplied by Z² = 9, is -7.24662 hartree.

The Green's function form of the integrand can be evaluated from the same eigenvector. Write the state as ∑_mn C_mn c†_m↑ c†_n↓ acting on the vacuum, where m and n label spatial orbitals. Then C₀₀ = d₁, C₀₁ = C₁₀ = d₂/√2, C₁₁ = d₃, and C_pp = d₄/√3 for each p orbital. The electron left after a removal has no partner, so its energy is ε_n and the pole lies at ω_n = E − ε_n. For either spin the amplitude vector has the components C_mn, up to a common sign. The residue sum (A9), which equals ½ I[Tr ΣG], becomes

λW = ∑_mn C_mn² (ω_n − ε_m),

and pole n has the spin-summed weight 2∑_m C_mn². At λ = 1/3, with energies multiplied by Z² to give hartree, the poles contribute as follows.

Orbital left    Removal energy    Weight    Contribution to V_ee
χ₀              -2.7466           1.97954   1.69037
χ₁              -8.7466           0.01628   -0.03833
p (all three)   -7.2466           0.00418   -0.01514

The weights add up to N = 2. The contributions add up to 1.63690 hartree, equal to the directly computed V_ee = ZW(1/3) = 1.63690 hartree.

At second order the single excitation gives E_S = −(3/2)V₁₂² = -0.09766 and the double excitations give E_D = −(3/4)V₁₃² − V₁₄² = -0.02767. Thus E⁽²⁾ = -0.12533, and by (A14) the initial slope of W is twice this, -0.25065. Truncating (A20) after E⁽²⁾ gives E_ion = -7.25033 hartree.

With all orders included, the model's correlation energy in the sense of (A5) is Z²E_c = -0.1216 hartree. It consists of a change in the repulsion, Z²U_c = -0.2381 hartree, and a rise in the one-body energy, Z²T_c = 0.1165 hartree. The ratio E_c/U_c is 0.511, compared with ½ for the second-order term alone. Adding the repulsion at full coupling to the noninteracting energy would give −Z² + V_ee = -7.3631 hartree, too low by Z²T_c; averaging W over the path in (A19) supplies this difference.